**Flux balance for L and SV waves at a welded interface**

The program solves the four continuity equations for displacement and traction between two isotropic solids. It asserts that the outgoing fluxes $\rho c^2\mathrm{Re}(q)|A|^2$ sum to the incident flux, where $\rho$ is density, $c$ wave speed, $q$ normal slowness and $A$ displacement amplitude. Differentiated fields test the wave equation, the boundary conditions and the flux, and numerical eigenmodes of the elastic equations test the channel powers. Further assertions cover reciprocity, the flux of opposed evanescent waves, and wrong square-root branches that still balance. The conductance is tested by an angle and frequency integration from the other side. For SV incidence from iron at 25°, the output gives flux fractions of 0.110, 0.244, 0 and 0.646 for reflected L, reflected SV, transmitted L and transmitted SV. At 4 K the model conductance, including SH waves, is about $3.4\times10^4$ W/(m² K) between emitted phonon temperatures.

## Program and output

```python
"""
Result under test: at a welded plane interface between two isotropic solids,
the four outgoing L and SV amplitudes follow from continuity of displacement
and traction, and the fluxes rho*c^2*Re(q)*|A|^2 of the outgoing waves sum
to the incident flux, also beyond the critical angles.
p: slowness along the interface; q: slowness normal to it; c: wave speed;
rho: density; A: displacement amplitude; alpha: transmitted flux fraction.
Medium 0 is iron (z<0), medium 1 a stiff ceramic model (z>0).
Internal units: km/s, g/cm^3, GPa, s/km. Fields use exp(i*w*(p*x+q*z-t)).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

MEDIA = [(7.9, 5.9, 3.2), (4.0, 11.0, 6.5)]   # density, L speed, T speed
CHANNELS = [(0, 'L'), (0, 'T'), (1, 'L'), (1, 'T')]
OUT_SIGN = [-1, 1]


def normal_slowness(c, p):
    return np.sqrt(complex(1 / c**2 - p**2))


def speed(m, kind):
    return MEDIA[m][1 if kind == 'L' else 2]


def mode(m, kind, s, p):
    """Displacement (x,z), traction/(i*w) (x,z), and signed q."""
    rho, cl, ct = MEDIA[m]
    mu = rho * ct**2
    g = rho - 2 * mu * p**2
    q = s * normal_slowness(speed(m, kind), p)
    if kind == 'L':
        return cl * np.array([p, q, 2 * mu * p * q, g]), q
    return ct * np.array([q, -p, g, -2 * mu * p * q]), q


def boundary_matrix(p, flips=(1, 1, 1, 1)):
    return np.array([(1 - 2*m) * mode(m, k, OUT_SIGN[m]*f, p)[0]
                     for (m, k), f in zip(CHANNELS, flips)]).T


def amplitudes(p, flips=(1, 1, 1, 1)):
    incoming = np.array([(1 - 2*m) * mode(m, k, -OUT_SIGN[m], p)[0]
                         for m, k in CHANNELS]).T
    return np.linalg.solve(boundary_matrix(p, flips), -incoming)


def flux_weights(p):
    return np.array([MEDIA[m][0] * speed(m, k)**2
                     * normal_slowness(speed(m, k), p).real
                     for m, k in CHANNELS])


def powers(p, flips=(1, 1, 1, 1)):
    w = flux_weights(p)
    result = np.zeros((4, 4))
    live = w > 0
    a2 = abs(amplitudes(p, flips))**2
    result[:, live] = w[:, None] * a2[:, live] / w[live]
    return result


# Independent road: numerical eigenmodes of the first-order elastic equations.
def eigenmodes(stiff, rho, p):
    c11, c33, c13, c55 = stiff
    system = np.array([
        [0, -p, 1/c55, 0],
        [-p*c13/c33, 0, 0, 1/c33],
        [rho - p**2*(c11 - c13**2/c33), 0, 0, -p*c13/c33],
        [0, rho, -p, 0]])
    values, vectors = np.linalg.eig(system)
    groups = {1: [], -1: []}
    for q, v in zip(values.astype(complex), vectors.astype(complex).T):
        flux = np.real(np.sum(v[2:] * v[:2].conj()))
        live = abs(q.imag) < 1e-9
        direction = int(np.sign(flux if live else q.imag))
        if live:
            v = v / np.sqrt(abs(flux))
        groups[direction].append(((q*q).real, v, live))
    for d in groups:
        groups[d].sort(key=lambda item: item[0])
        assert len(groups[d]) == 2
    return groups[1], groups[-1]


def eigen_powers(p, stiff0, stiff1):
    up0, down0 = eigenmodes(stiff0, MEDIA[0][0], p)
    up1, down1 = eigenmodes(stiff1, MEDIA[1][0], p)
    out = np.array([r[1] for r in down0] + [-r[1] for r in up1]).T
    inc = np.array([r[1] for r in up0] + [-r[1] for r in down1]).T
    live_out = np.array([r[2] for r in down0 + up1])
    live_in = np.array([r[2] for r in up0 + down1])
    return abs(np.linalg.solve(out, -inc))**2 * np.outer(live_out, live_in)


def isotropic_stiffness(m):
    rho, cl, ct = MEDIA[m]
    return (rho*cl**2, rho*cl**2, rho*(cl**2 - 2*ct**2), rho*ct**2)


STIFF = [isotropic_stiffness(0), isotropic_stiffness(1)]


def field(m, waves, p, x, z):
    """Displacement, stress by differentiation, and flux, at w=1 rad/s."""
    def displacement(xx, zz):
        total = np.zeros(2, complex)
        for amp, kind, s in waves:
            v, q = mode(m, kind, s, p)
            total += amp * v[:2] * np.exp(1j*(p*xx + q*zz))
        return total
    h = 1e-3
    dx = (displacement(x+h, z) - displacement(x-h, z)) / (2*h)
    dz = (displacement(x, z+h) - displacement(x, z-h)) / (2*h)
    c11, c33, c13, c55 = STIFF[m]
    stress = np.array([c55*(dz[0] + dx[1]), c13*dx[0] + c33*dz[1]])
    u = displacement(x, z)
    velocity = -1j * u
    return u, stress, -0.5*np.real(np.sum(stress * velocity.conj()))


def sv_slowness(degrees):
    return np.sin(np.radians(degrees)) / MEDIA[0][2]


# Wave equation, including evanescent modes, by exact differentiation.
X, Z = sp.symbols('X Z', real=True)
for angle in (10, 25, 31, 50):
    p = float(sv_slowness(angle))
    for m, kind in CHANNELS:
        v, q = mode(m, kind, 1, p)
        phase = sp.exp(sp.I*(p*X + complex(q)*Z))
        u = [complex(v[0])*phase, complex(v[1])*phase]
        divergence = sp.diff(u[0], X) + sp.diff(u[1], Z)
        _, _, lam, mu = STIFF[m]
        for component, axis in zip(u, (X, Z)):
            residual = (MEDIA[m][0]*component
                        + (lam+mu)*sp.diff(divergence, axis)
                        + mu*(sp.diff(component, X, 2)
                              + sp.diff(component, Z, 2)))
            value = complex(residual.subs({X: 0.3, Z: 0.2}).evalf())
            assert abs(value) < 1e-9
        c = speed(m, kind)
        lossy = np.sqrt((1 + 1e-8j)**2/c**2 - p**2)
        assert abs(lossy - normal_slowness(c, p)) < 1e-6

# Boundary conditions and flux from differentiated total fields.
for angle in (10, 25, 31, 50):
    p = sv_slowness(angle)
    a = amplitudes(p)[:, 1]
    left = [(1, 'T', 1), (a[0], 'L', -1), (a[1], 'T', -1)]
    right = [(a[2], 'L', 1), (a[3], 'T', 1)]
    u0, s0, _ = field(0, left, p, 0.7, 0.0)
    u1, s1, _ = field(1, right, p, 0.7, 0.0)
    assert np.allclose(u0, u1, atol=1e-10)
    assert np.allclose(s0, s1, atol=1e-5)
    expected = 0.5 * np.sum(flux_weights(p)[2:] * abs(a[2:])**2)
    for m, waves, depths in ((0, left, (-3, -.5)), (1, right, (.5, 3))):
        for depth in depths:
            assert abs(field(m, waves, p, .7, depth)[2]-expected) < 1e-5

# Opposed evanescent waves do carry flux.
p25 = sv_slowness(25)
pair = (0.7+0.2j, 0.3-0.5j)
kappa = normal_slowness(MEDIA[1][1], p25).imag
pair_flux = field(1, [(pair[0], 'L', 1), (pair[1], 'L', -1)],
                  p25, .2, .4)[2]
pair_formula = -MEDIA[1][0]*MEDIA[1][1]**2*kappa*np.imag(
    pair[0]*np.conj(pair[1]))
assert abs(pair_formula) > 1
assert abs(pair_flux - pair_formula) < 1e-5*abs(pair_formula)

# Flux sum, unitarity, reciprocity, and agreement with eigenmodes.
largest_error = 0.0
largest_condition = 0.0
sign = np.diag([-1, 1, -1, 1])
for angle in np.linspace(0.37, 88.7, 150):
    p = sv_slowness(angle)
    w = flux_weights(p)
    live = np.flatnonzero(w > 0)
    pw = powers(p)
    largest_error = max(largest_error,
                        np.max(abs(pw[:, live].sum(axis=0) - 1)))
    largest_condition = max(largest_condition,
                            np.linalg.cond(boundary_matrix(p)))
    assert np.allclose(pw, eigen_powers(p, *STIFF), atol=1e-7)
    a = amplitudes(p)[np.ix_(live, live)]
    scatter = np.sqrt(w[live])[:, None] * a / np.sqrt(w[live])
    d = sign[np.ix_(live, live)]
    assert np.allclose(scatter.conj().T @ scatter,
                       np.eye(len(live)), atol=1e-8)
    assert np.allclose(scatter.T, d @ scatter @ d, atol=1e-8)
assert largest_error < 1e-9
assert largest_condition < 1e6

normal = powers(0.0)
for j in (0, 1):
    z0, z1 = [MEDIA[m][0]*MEDIA[m][j+1] for m in (0, 1)]
    assert abs(normal[j+2, j] - 4*z0*z1/(z0+z1)**2) < 1e-12

# Wrong square-root branches can pass the flux test.
wrong25 = amplitudes(p25, (1, 1, -1, 1))[:, 1]
assert np.allclose(wrong25, amplitudes(p25)[:, 1].conj(), atol=1e-10)
p31 = sv_slowness(31)
right31 = powers(p31)[:, 1]
wrong31 = powers(p31, (1, 1, -1, 1))[:, 1]
assert abs(wrong31.sum() - 1) < 1e-9
assert np.max(abs(wrong31 - right31)) > 1e-3


def nodes(edges, n=40):
    """Quadrature clustered at edges, where square roots have kinks."""
    t, w = np.polynomial.legendre.leggauss(n)
    t, w = (t + 1)/2, w/2
    points, weights = [], []
    for a, b in zip(edges[:-1], edges[1:]):
        points.extend(a + (b-a)*np.sin(np.pi*t/2)**2)
        weights.extend(w*(b-a)*np.pi/2*np.sin(np.pi*t))
    return np.array(points), np.array(weights)


def sh_transmission(p):
    a0, a1 = [MEDIA[m][0]*MEDIA[m][2]**2
              * normal_slowness(MEDIA[m][2], p).real for m in (0, 1)]
    return 4*a0*a1/(a0+a1)**2


p_test = 0.1
a0, a1 = [MEDIA[m][0]*MEDIA[m][2]**2
          * normal_slowness(MEDIA[m][2], p_test).real for m in (0, 1)]
r_sh, t_sh = np.linalg.solve([[1, -1], [a0, a1]], [-1, a0])
assert abs(a1*t_sh**2/a0 - sh_transmission(p_test)) < 1e-12
assert abs(r_sh**2 + a1*t_sh**2/a0 - 1) < 1e-12

ps, ws = nodes([0, 1/MEDIA[1][1], 1/MEDIA[1][2]])
integral_psv = sum(w*p*powers(p)[2:, :2].sum() for p, w in zip(ps, ws))
integral_sh = sum(w*p*sh_transmission(p) for p, w in zip(ps, ws))
temperature = 4.0
prefactor = np.pi**2*const.k**4*temperature**3/(15*const.hbar**3)
g_psv = prefactor*integral_psv*1e-6
g_sh = prefactor*integral_sh*1e-6
g_total = g_psv + g_sh

# Conductance from the other side: angles, density of states, occupations.
delta = 1e-3


def occupation_integrand(x):
    hot = 1/np.expm1(x/(1+delta))
    cold = 1/np.expm1(x/(1-delta))
    return x**3*(hot-cold)/(2*delta*temperature)


thermal_integral = quad(occupation_integrand, 1e-8, 60, epsabs=1e-11)[0]
thermal_integral *= const.hbar*(const.k*temperature/const.hbar)**4
g_reverse_psv = 0.0
g_reverse_sh = 0.0
critical_t = np.arcsin(MEDIA[1][2]/MEDIA[1][1])
for channel, edges in ((2, [0, np.pi/2]), (3, [0, critical_t, np.pi/2])):
    c = speed(1, CHANNELS[channel][1])
    angles, weights = nodes(edges)
    factor = thermal_integral/(4*np.pi**2*(c*1000)**2)
    for angle, w in zip(angles, weights):
        p = np.sin(angle)/c
        measure = factor*w*np.sin(angle)*np.cos(angle)
        g_reverse_psv += measure*powers(p)[:2, channel].sum()
        if channel == 3:
            g_reverse_sh += measure*sh_transmission(p)
assert abs(g_reverse_psv/g_psv - 1) < 1e-5
assert abs(g_reverse_sh/g_sh - 1) < 1e-5

# Sizes of neglected effects; material inputs are rough typical values.
C11, C12, C44 = 230.0, 135.0, 117.0
cubic = [(C11, C11, C12, C44), ((C11+C12+2*C44)/2, C11, C12, C44)]
anisotropy = []
for stiff in cubic:
    total = 0.0
    for p, w in zip(ps, ws):
        pw = eigen_powers(p, stiff, STIFF[1])
        assert np.allclose(pw[:, 2:].sum(axis=0)[pw[:, 2:].sum(axis=0) > 0],
                           1, atol=1e-6)
        total += w*p*pw[2:, :2].sum()
    anisotropy.append(100*(total/integral_psv - 1))
peak = minimize_scalar(lambda x: -x**4*np.exp(x)/np.expm1(x)**2,
                       bounds=(1, 8), method='bounded').x
omega = peak*const.k*temperature/const.hbar
wave_number = omega/(MEDIA[0][2]*1000)*1e-9
plane_spacing, roughness, film = 0.1435, 0.2, 200.0
dispersion = 100*(wave_number*plane_spacing)**2/24
rough_phase = 2*wave_number*roughness
electron_coupling = 2e9
g_electron = 5*electron_coupling*temperature**4*film*1e-9
decay_ceramic = 1e12/(omega*kappa)
kappa_film = normal_slowness(MEDIA[0][1], sv_slowness(50)).imag
decay_film = 1e12/(omega*kappa_film)
mean_alpha = [(integral_psv+integral_sh)/(0.5/m[1]**2 + 1/m[2]**2)
              for m in MEDIA]
local_factor = 1/(1 - sum(mean_alpha)/2)
assert all(0 < value < 1 for value in mean_alpha)

for name, (rho, cl, ct) in zip(('Fe', 'ceramic'), MEDIA):
    print(f'{name}: density {rho:.1f} g/cm3, L {cl:.1f}, T {ct:.1f} km/s')
for name, c in (('L ceramic', 11.0), ('T ceramic', 6.5), ('L Fe', 5.9)):
    c = {'L ceramic': MEDIA[1][1], 'T ceramic': MEDIA[1][2],
         'L Fe': MEDIA[0][1]}[name]
    print(f'SV critical angle, {name}: '
          f'{np.degrees(np.arcsin(MEDIA[0][2]/c)):.2f} deg')
print(f'SV 25 deg: p = {p25:.5f} s/km')
a25 = amplitudes(p25)[:, 1]
w25 = flux_weights(p25)
for i, name in enumerate(('refl L', 'refl SV', 'trans L', 'trans SV')):
    m, kind = CHANNELS[i]
    q = normal_slowness(speed(m, kind), p25)
    print(f'{name}: q = {q.real:.5f}{q.imag:+.5f}i s/km')
    print(f'  A = {a25[i].real:.5f}{a25[i].imag:+.5f}i, '
          f'flux weight/incident = {w25[i]/w25[1]:.5f}')
naive = sum(MEDIA[m][0]*speed(m, k)**2
            * abs(normal_slowness(speed(m, k), p25))*abs(a25[i])**2
            for i, (m, k) in enumerate(CHANNELS))/w25[1]
assert naive > 1.001
print(f'25 deg sum if |q| replaces Re q: {naive:.5f}')
print('Flux fractions: refl L, refl SV, trans L, trans SV; sum')
for angle in (10, 25, 31, 50):
    f = powers(sv_slowness(angle))[:, 1]
    print(f'SV {angle} deg: ' + ' '.join(f'{v:.5f}' for v in f)
          + f'; {f.sum():.5f}')
for angle in (20, 50, 75):
    f = powers(np.sin(np.radians(angle))/MEDIA[0][1])[:, 0]
    print(f'L {angle} deg: ' + ' '.join(f'{v:.5f}' for v in f)
          + f'; {f.sum():.5f}')
print(f'Wrong L branch, SV 31 deg: refl L {wrong31[0]:.5f}, '
      f'refl SV {wrong31[1]:.5f}, sum {wrong31.sum():.5f}')
print(f'Largest flux-sum error in scan: {largest_error:.1e}')
print(f'Largest matrix condition number: {largest_condition:.1f}')
print(f'Temperature: {temperature:.1f} K')
print(f'Integral of p alpha, L+SV: {integral_psv:.6f} s2/km2')
print(f'Integral of p alpha, SH: {integral_sh:.6f} s2/km2')
print(f'Conductance L+SV: {g_psv:.1f} W/(m2 K)')
print(f'Conductance SH: {g_sh:.1f} W/(m2 K)')
print(f'Conductance total: {g_total:.1f} W/(m2 K)')
print(f'Total converted: {g_total/const.e*1e-18:.4g} eV/(s nm2 K)')
print(f'Peak phonon energy: {const.hbar*omega/const.e:.6f} eV')
print(f'Evanescent L decay, ceramic, SV 25 deg: {decay_ceramic:.2f} nm')
print(f'Evanescent L decay, Fe, SV 50 deg: {decay_film:.2f} nm')
print(f'Film thickness: {film:.0f} nm; over Fe decay: {film/decay_film:.1f}')
print(f'Rough Fe C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa')
print(f'Anisotropy change L+SV, [100] azimuth: {anisotropy[0]:.1f} %')
print(f'Anisotropy change L+SV, [110] azimuth: {anisotropy[1]:.1f} %')
print(f'Fe plane spacing: {plane_spacing:.4f} nm')
print(f'Lattice dispersion of speed: {dispersion:.3f} %')
print(f'Roughness: {roughness:.1f} nm; phase: {rough_phase:.3f} rad')
print(f'Roughness phase squared: {rough_phase**2:.4f}')
print(f'Rough electron-phonon coupling: {electron_coupling:.1e} W/(m3 K5)')
print(f'Electron-phonon conductance: {g_electron:.3g} W/(m2 K)')
print(f'Its series resistance/interface, one phonon T: {100*g_total/g_electron:.2f} %')
print(f'Flux-weighted mean alpha, Fe, ceramic: {mean_alpha[0]:.4f}, {mean_alpha[1]:.4f}')
print(f'Local/emitted ratio, overestimated by flux weights: {local_factor:.3f}')
print('all assertions hold')
```

Printed output:

```
Fe: density 7.9 g/cm3, L 5.9, T 3.2 km/s
ceramic: density 4.0 g/cm3, L 11.0, T 6.5 km/s
SV critical angle, L ceramic: 16.91 deg
SV critical angle, T ceramic: 29.49 deg
SV critical angle, L Fe: 32.85 deg
SV 25 deg: p = 0.13207 s/km
refl L: q = 0.10623+0.00000i s/km
  A = -0.16888-0.24037i, flux weight/incident = 1.27508
refl SV: q = 0.28322+0.00000i s/km
  A = -0.22687+0.43836i, flux weight/incident = 1.00000
trans L: q = 0.00000+0.09580i s/km
  A = 0.33960-0.56381i, flux weight/incident = 0.00000
trans SV: q = 0.07891+0.00000i s/km
  A = 0.94944+0.45719i, flux weight/incident = 0.58205
25 deg sum if |q| replaces Re q: 1.87672
Flux fractions: refl L, refl SV, trans L, trans SV; sum
SV 10 deg: 0.00000 0.00374 0.07225 0.92401; 1.00000
SV 25 deg: 0.11003 0.24363 0.00000 0.64634; 1.00000
SV 31 deg: 0.05681 0.94319 0.00000 0.00000; 1.00000
SV 50 deg: 0.00000 1.00000 0.00000 0.00000; 1.00000
L 20 deg: 0.00218 0.00001 0.91367 0.08414; 1.00000
L 50 deg: 0.60209 0.11763 0.00000 0.28028; 1.00000
L 75 deg: 0.92805 0.07195 0.00000 0.00000; 1.00000
Wrong L branch, SV 31 deg: refl L 0.05327, refl SV 0.94673, sum 1.00000
Largest flux-sum error in scan: 3.6e-15
Largest matrix condition number: 1300.2
Temperature: 4.0 K
Integral of p alpha, L+SV: 0.014847 s2/km2
Integral of p alpha, SH: 0.011007 s2/km2
Conductance L+SV: 19370.1 W/(m2 K)
Conductance SH: 14360.3 W/(m2 K)
Conductance total: 33730.5 W/(m2 K)
Total converted: 2.105e+05 eV/(s nm2 K)
Peak phonon energy: 0.001320 eV
Evanescent L decay, ceramic, SV 25 deg: 5.20 nm
Evanescent L decay, Fe, SV 50 deg: 2.95 nm
Film thickness: 200 nm; over Fe decay: 67.8
Rough Fe C11, C12, C44: 230, 135, 117 GPa
Anisotropy change L+SV, [100] azimuth: -1.9 %
Anisotropy change L+SV, [110] azimuth: -1.7 %
Fe plane spacing: 0.1435 nm
Lattice dispersion of speed: 0.034 %
Roughness: 0.2 nm; phase: 0.251 rad
Roughness phase squared: 0.0629
Rough electron-phonon coupling: 2.0e+09 W/(m3 K5)
Electron-phonon conductance: 5.12e+05 W/(m2 K)
Its series resistance/interface, one phonon T: 6.59 %
Flux-weighted mean alpha, Fe, ceramic: 0.2308, 0.9300
Local/emitted ratio, overestimated by flux weights: 2.383
all assertions hold
```
